# Spin-orbit-torque threshold of a perpendicular macrospin in a longitudinal field

## Problem

A small magnetic dot lies on a heavy-metal strip. Its magnetization has the fixed length $M_s$ and the uniform direction $\mathbf m$, so the dot is treated as one macrospin. The easy axis is $z$, normal to the film, and the effective anisotropy field $H_K$ already contains the demagnetizing field. Current flows along $x$, and a constant field $H_x=0.2\,H_K$ is applied along $x$.

The current delivers spins polarized along $\boldsymbol\sigma=+\hat{\mathbf y}$. They act through the damping-like field $H_{DL}\,\boldsymbol\sigma\times\mathbf m$, with $H_{DL}$ proportional to the current. The field-like torque and temperature are left out at first.

The magnet starts in the up state, $m_z>0$, and the current is raised slowly, with the sign that favours reversal.

1. Estimate the value of $H_{DL}/H_K$ at which the up state is lost.
2. Find it exactly within this model, and show where the magnet goes.
3. Find the error of the estimate, relative to the exact value, and explain its sign and size.
4. Convert the threshold to a current density for a dot with $\mu_0H_K=300$ mT, $M_s=1000$ kA/m, thickness $t_F=1.0$ nm and spin Hall angle of magnitude $|\theta_{SH}|=0.40$.

## First estimate by scaling

Write $h=H_x/H_K$ and $a=H_{DL}/H_K$. Let $\theta$ be the angle of $\mathbf m$ from $+z$ towards $+x$. For $\mathbf m$ in the $xz$ plane, $\boldsymbol\sigma\times\mathbf m=(\cos\theta,0,-\sin\theta)$ is the unit vector of increasing $\theta$, so the drive along the motion is $H_{DL}$ at every angle. The anisotropy field is $H_Km_z$ along $z$. Its part that pulls $\mathbf m$ back towards $z$ is $H_K\cos\theta\sin\theta$. The threshold must therefore scale with $H_K$, and at $h=0$ its coefficient is the largest value of $\sin\theta\cos\theta$, which is $1/2$ at $45^\circ$.

The applied field helps to turn $\mathbf m$ towards $x$. Its component along that motion is $H_x\cos\theta$. If the critical angle is held at $45^\circ$, this help amounts to $H_x/\sqrt2$, and

$$a_{\rm lin}=\frac12-\frac{h}{\sqrt2}=0.5000-0.1414=0.3586 .$$

What has been neglected is the shift of the critical angle caused by the field.

## Exact solution

**Equation of motion.** Fields are measured in units of $H_K$, and time in units of $1/(\gamma\mu_0H_K)$, where $\gamma>0$ is the gyromagnetic ratio. With Gilbert damping $\alpha$,

$$\mathbf m'=-\mathbf m\times\mathbf b+\alpha\,\mathbf m\times\mathbf m' .$$

Since $\hat{\mathbf y}\times\mathbf m=(m_z,0,-m_x)$, the total field is

$$\mathbf b=(h+a m_z,\;0,\;m_z-a m_x).$$

To isolate $\mathbf m'$, take the cross product of the equation with $\mathbf m$. The length of $\mathbf m$ is fixed, so $\mathbf m\cdot\mathbf m'=0$ and $\mathbf m\times(\mathbf m\times\mathbf m')=-\mathbf m'$. Hence $\mathbf m\times\mathbf m'=-\mathbf m\times(\mathbf m\times\mathbf b)-\alpha\mathbf m'$. Inserting this gives

$$(1+\alpha^2)\mathbf m'=-\mathbf m\times\mathbf b_t+\alpha\mathbf b_t,\qquad \mathbf b_t=\mathbf b-\mathbf m(\mathbf m\cdot\mathbf b).$$

Here $\mathbf b_t$ is the part of the field tangent to the unit sphere. Equilibrium requires $\mathbf b_t=0$.

**Balance in the $xz$ plane.** Put $\mathbf m=(\sin\theta,0,\cos\theta)$. The direction of increasing $\theta$ is $\mathbf e_\theta=(\cos\theta,0,-\sin\theta)$. Then

$$\mathbf b\cdot\mathbf e_\theta=(h+a\cos\theta)\cos\theta-(\cos\theta-a\sin\theta)\sin\theta=a-f(\theta),$$

$$f(\theta)=\cos\theta(\sin\theta-h).$$

The terms in $a$ have combined through $\cos^2\theta+\sin^2\theta=1$. Because $b_y=0$ as well, the equilibria in this plane satisfy $f(\theta)=a$. At zero current the up state has $\sin\theta=h$. As $a$ grows, $\theta$ grows, until $f$ reaches its maximum. Beyond that value the restoring torque can no longer balance the drive.

**The maximum.** Differentiation gives

$$f'(\theta)=-\sin\theta(\sin\theta-h)+\cos^2\theta=\cos2\theta+h\sin\theta .$$

With $s=\sin\theta$, the condition $f'=0$ is $2s^2-hs-1=0$. The root with $s>0$ is

$$s_c=\frac{h+\sqrt{h^2+8}}4 .$$

For $0<h<1$ this root lies between $h$ and 1. The inequality $s_c<1$ means $\sqrt{h^2+8}<4-h$, which on squaring becomes $h<1$. The inequality $s_c>h$ means $\sqrt{h^2+8}>3h$, which again becomes $h<1$. The threshold is therefore

$$a_c=\sqrt{1-s_c^2}\,(s_c-h).$$

To remove $s_c$, use $s_c^2=(1+hs_c)/2$. It gives $1-s_c^2=(1-hs_c)/2$ and $(s_c-h)^2=(1-3hs_c+2h^2)/2$, so

$$4a_c^2=(1-hs_c)(1-3hs_c+2h^2)=1+2h^2-4hs_c-2h^3s_c+3h^2s_c^2 .$$

Replacing $s_c^2$ once more and dividing by 4 gives

$$a_c^2=\frac{2+7h^2-hs_c(8+h^2)}8 .$$

Finally, $hs_c(8+h^2)=\frac14[8h^2+h^4+h(8+h^2)^{3/2}]$, and

$$\boxed{a_c^2=\frac{8+20h^2-h^4-h(8+h^2)^{3/2}}{32}}$$

For $h=0.2$, $s_c=(0.2+2.83549)/4=0.75887$, so the critical angle is $49.36^\circ$ and its cosine is $0.6512$. Then $a_c=0.6512\times0.55887=0.3640$.

**Could the state become unstable earlier?** A balance of torques in one plane does not by itself exclude an instability out of that plane. Displace the equilibrium by $\delta\,\mathbf e_\theta+u\,\hat{\mathbf y}$. In the plane, the tangential field changes by $-f'(\theta)\delta$. For the displacement $u$, note that $\mathbf b$ does not depend on $m_y$. It remains $K_y\mathbf m_0$, where $\mathbf m_0$ is the equilibrium direction and

$$K_y=\mathbf m_0\cdot\mathbf b=\cos^2\theta+h\sin\theta .$$

Its part perpendicular to the displaced $\mathbf m$ is $-K_yu\,\hat{\mathbf y}$. Let $K_\theta=f'(\theta)$. With $\mathbf m_0\times\mathbf e_\theta=\hat{\mathbf y}$ and $\mathbf m_0\times\hat{\mathbf y}=-\mathbf e_\theta$, the equation of motion becomes

$$(1+\alpha^2)\delta'=-\alpha K_\theta\delta-K_yu,$$
$$(1+\alpha^2)u'=K_\theta\delta-\alpha K_yu .$$

A solution growing as $e^{\lambda\tau}$, with $\tau$ the reduced time, requires

$$(1+\alpha^2)\lambda^2+\alpha(K_\theta+K_y)\lambda+K_\theta K_y=0 .$$

On the up branch $0<\theta<90^\circ$, so $K_y>0$. For any $\alpha>0$, both roots have negative real parts when $K_\theta>0$, and one root reaches zero when $K_\theta=0$. The loss of stability coincides with the maximum of $f$. The damping constant affects the motion but not this slow-ramp threshold.

**Where the magnet goes.** Take $a$ just above $a_c$. Put $\theta=180^\circ+\varphi$, so that $f=\cos\varphi(\sin\varphi+h)$. This function is positive from $\varphi=-\arcsin h$ to $90^\circ$ and has one maximum there, of height 0.6461. It supplies two equilibria in the plane, one on each side of the maximum.

The equilibrium with smaller $\varphi$ has $K_\theta>0$ and $K_y>0$. It is the stable down state. The other has $K_\theta<0$. For it, $K_y=\cos^2\varphi-h\sin\varphi$ is also negative as long as $a$ lies below a value $a_{\rm off}$, found next. It is then a source, from which the magnet moves away in every direction.

An equilibrium outside the plane has $m_y\ne0$. Since $b_y=0$, the field can be parallel to $\mathbf m$ there only if $\mathbf b=0$. This gives $m_z=-h/a$ and $m_x=-h/a^2$. These components fit on the unit sphere if

$$a^4\ge h^2(1+a^2),$$

which for $h=0.2$ means $a\ge a_{\rm off}=0.470$. At equality $m_y=0$ and $K_y=\mathbf m\cdot\mathbf b=0$, so this is also where the source changes character. Just above $a_c$ there are thus one source and one stable state.

A lasting oscillation must still be excluded. Without damping,

$$m_x'=m_y(am_x-m_z),\qquad m_z'=m_y(h+am_z).$$

While $m_y$ keeps its sign, define $d\ell=m_y\,d\tau$. In the variable $\ell$ these equations are linear. Their one fixed point, $(m_x,m_z)=(-h/a^2,-h/a)$, lies outside the unit disc for $a<a_{\rm off}$. Followed backwards in $\ell$, a solution tends to that outside point. Followed forwards, it runs to infinity. Each path therefore meets the rim of the disc, $m_y=0$, at both ends. The equations keep their form when $m_y$ and time both change sign, so the orbit returns over the same projected path on the other hemisphere. Every undamped orbit other than the two equilibria is closed.

Damping adds a velocity along $\mathbf b_t$, while the undamped velocity is $-\mathbf m\times\mathbf b_t$. The two are perpendicular, with the same sense of rotation everywhere. A damped path therefore crosses all the closed orbits towards the same side, from the source to the stable state. Apart from a start exactly at the source, the magnet ends in the down state. If the current is then lowered slowly, $\mathbf m$ follows this stable branch to $\sin\theta=h$ with $m_z<0$, and the reversal is kept.

## Comparison of the two results

The relative error of the estimate is

$$\frac{0.358579}{0.363960}-1=-1.48\ \text{percent}.$$

Its sign follows without expansion. The exact threshold is the maximum of $f(\theta)$, whereas the estimate is $f(45^\circ)$. A value of a function cannot exceed its maximum, so the estimate is never too high.

The size follows from the shift of the critical angle, $49.36^\circ-45^\circ=4.36^\circ=0.076$ rad. At the maximum, $f''=-2\sin2\theta_c+h\cos\theta_c=-1.85$. The deficit is about $\frac12(1.85)(0.076)^2=0.005$, in agreement with the actual difference of 0.0054. The error is quadratic in the shift, which is why a shift of over four degrees costs so little.

The expansion in $h$ says the same. Since $f'=0$ at the maximum, the movement of $\theta_c$ does not enter the first derivative:

$$\frac{da_c}{dh}=\frac{\partial f}{\partial h}=-\cos\theta_c,\qquad \frac{d^2a_c}{dh^2}=\sin\theta_c\frac{d\theta_c}{dh}.$$

At $h=0$, $\theta_c=45^\circ$ and $ds_c/dh=1/4$. Hence $d\theta_c/dh=(1/4)/\cos45^\circ=\sqrt2/4$, and the second derivative is $1/4$. Therefore

$$a_c=\frac12-\frac h{\sqrt2}+\frac{h^2}8+\dots$$

At $h=0.2$ the quadratic term adds 0.0050. The result, 0.3636, is 0.1 percent below the exact value.

The linear error grows quickly with field: it is $-0.30$ percent at $h=0.1$, $-4.2$ percent at $h=0.3$ and $-9.7$ percent at $h=0.4$. Besides the growth of the neglected term, the threshold in the denominator becomes smaller.

The opposite limit shows where the line fails altogether. It reaches zero at $h=1/\sqrt2$, although the up state survives without current until $h=1$. Put $h=1-\epsilon$ with small $\epsilon>0$. At $h=1$, $ds_c/dh=\frac14(1+\frac13)=\frac13$, so $s_c\simeq1-\epsilon/3$. Then $1-s_c^2\simeq2\epsilon/3$ and $s_c-h\simeq2\epsilon/3$, which gives

$$a_c\simeq\left(\frac{2\epsilon}3\right)^{3/2}.$$

The true threshold approaches zero with zero slope.

The opposite current sign gives a second case. The drive then turns $\mathbf m$ towards $-x$, against the field. Replacing $h$ by $-h$ gives a threshold of magnitude 0.646. For a slow ramp to a value between 0.364 and 0.646, one current sign removes only the up state and the other only the down state. In this way the field selects the direction of switching. Sudden pulses need not respect this whole window.

## Current density and a real cell

If the magnet absorbs the full spin Hall current, it receives angular momentum $\hbar|\theta_{SH}|J/(2e)$ per unit area and time. Losses at the interface, or a strip that is not thick compared with the spin diffusion length, reduce this and raise the required current. The damping-like field exerts the torque $M_st_F\mu_0H_{DL}$ per unit area. Equating them gives

$$J=\frac{2e}{\hbar}\frac{M_st_F\,\mu_0H_{DL}}{|\theta_{SH}|}.$$

At threshold $\mu_0H_{DL}=0.36396\times300=109.2$ mT. With $M_st_F=10^{-3}$ A and $2e/\hbar=3.04\times10^{15}$ in SI units,

$$J_c=\frac{3.04\times10^{15}\times10^{-3}\times0.1092}{0.40}=8.3\times10^{11}\ \text{A/m}^2 .$$

This is 82.9 MA/cm². The linear estimate gives 81.7 MA/cm².

To judge this difference, hold the applied field, $M_s$, $t_F$ and $\theta_{SH}$ fixed and vary $H_K$. Since $J_c\propto H_Ka_c(H_x/H_K)$,

$$\frac{d\ln J_c}{d\ln H_K}=1+\frac{h\cos\theta_c}{a_c}=1.36 .$$

An uncertainty of 1.1 percent in $H_K$ thus matters as much as the whole error of the linear formula.

The parameters are rough typical values for a tungsten/CoFeB/MgO memory cell, with a spin Hall angle towards the high end. The spin Hall angle of tungsten is negative, which reverses the required current direction but not the magnitude found here. Real cells break several assumptions of the model. For a dot 40 nm across, with $\alpha=0.03$, the effects below were sized one at a time, so their shifts should not be added.

**Temperature.** At 300 K, the equation of motion was integrated with a random thermal field through a 10 ns pulse. There were 400 copies at each current, started from the equilibrium belonging to that current. Half of them were down at the end for $a\approx0.29$, about 20 percent below the exact threshold. The barrier in zero field and at zero current is $\frac12M_s\mu_0H_KV=46\,k_BT$, with $V$ the dot volume. As $a$ rises towards $a_c$, the stable up equilibrium and the unstable one on the other side of the maximum of $f$ approach each other, so thermal motion can carry $\mathbf m$ past the unstable one before the two merge.

**Sudden current.** Integration without temperature, from the zero-current state and in steps of 0.002 in $a$, gave switching from $a=0.292$ to 0.380, the end of the scan, and none up to 0.290. Much stronger pulses are less reliable. Above $a_{\rm off}=0.470$ a sudden current can carry the magnet to a stable equilibrium outside the plane. In runs where the current was also cut suddenly, it then returned to the up state for $a$ from 0.51 to 0.62, scanned in steps of 0.01 up to 0.70. These limits depend strongly on the damping: the same scan returns to the up state for $a$ from 0.48 to 0.51 and from 0.63 to 0.70 with $\alpha=0.025$, and from 0.48 to 0.52 with $\alpha=0.035$. The switching below the exact threshold is an effect of weak damping. When the current is turned on, the equilibrium shifts at once while $\mathbf m$ lags behind. The swing about the new equilibrium overshoots it and can escape. With $\alpha=1$ in place of 0.03, a sudden current of $a=0.360$ no longer switches the magnet. The exact threshold therefore belongs to a slow ramp.

**Field-like torque.** Add a field $ra\,\hat{\mathbf y}$ and follow the equilibrium numerically, with the growth rates of small displacements. For $r=-0.2$ the equilibrium vanishes at $a=0.363$, almost unchanged. For $r=+0.2$ it loses stability at $a=0.286$ through a growing oscillation. The asymmetry comes from the damping-like torque, $-a(\boldsymbol\sigma-\mathbf m\,m_y)$, which adds $am_y$ to the growth rate of a transverse displacement. A tilt towards $+y$ works against the damping, and a tilt towards $-y$ supports it. Loss of stability need not mean reversal. For $r=+0.2$ and $a=0.30$, integration with either a slow ramp or a sudden turn-on ends outside the plane with $m_z=-0.23$. The magnet then returns to the up state when the current is cut suddenly.

**Heating.** Take a strip 50 nm wide and 4 nm thick, with resistivity 160 µΩ cm, at the threshold current. The Joule heat enters the oxide below at $q=4.4\times10^9$ W/m². For a long strip of half-width $w$ on an oxide half-space, summing the heat released at all earlier times gives the rise at the centre,

$$\Delta T=\frac q{2\pi k}\int_{-w}^{w}E_1\!\left(\frac{x^2}{4Dt}\right)dx,\qquad E_1(v)=\int_v^\infty\frac{e^{-p}}p\,dp .$$

With rough oxide values, conductivity $k=1.4$ W/(m K) and heat capacity 1.6 MJ/(m³ K), whose ratio is the diffusivity $D$, numerical integration gives about 140 K after 10 ns. Heat flow into the dot and the contacts is neglected. If heating lowers $H_K$ alone, each percent lost lowers $J_c$ by 1.36 percent.

**Non-uniform reversal.** The anisotropy energy density is $K=\frac12M_s\mu_0H_K$. For a rough exchange stiffness $A=15$ pJ/m, a domain wall across the full diameter $d$ costs $4\sqrt{AK}\,d\,t_F=1.5$ eV, against 1.2 eV for coherent reversal. This comparison does not settle the matter, because the wall width $\pi\sqrt{A/K}=31$ nm is close to the diameter. A sharper test asks whether the uniform state at the top of the barrier is itself stable against bending of the magnetization. With exchange and this effective anisotropy alone, it is unstable for $d>3.68\sqrt{A/K}=37$ nm. The 40 nm dot lies just beyond that limit, and minimizing the energy over profiles that bend oppositely on the two halves of the dot lowers its barrier by about 1 percent. The macrospin barrier is therefore still a good estimate here, at zero field and current. A larger dot favours the wall, whose energy grows as $d$ while the coherent barrier grows as $d^2$. Chiral interface exchange, damaged edges and current shunted through the magnet have not been sized.

For this cell, then, the 1.5 percent error of the linear formula is small beside the shifts of about 20 percent found for a 10 ns thermal pulse, for sudden turn-on, and for the loss of stability with one sign of the field-like torque.

Numerical values quoted here were computed with a short program.
